# Why a connected pore network looks disconnected in a planar section: test program

```python
# Result under test: equal overlapping spherical pores (radius R, Poisson centres)
# at porosity 0.40 span a sample in space, while the disks that a fixed plane
# cuts from them form finite clusters only.
# eta = density * sphere volume, porosity = 1 - exp(-eta). Lengths are in nm.
# Branching bound: a disk of radius r, found from a parent of radius s at distance
# d, yields new disks of radius t at distance q that do not touch the parent.
import numpy as np
from scipy import ndimage
from scipy.spatial import cKDTree
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(7)
R = 1.0
porosity = 0.40
eta = -np.log(1 - porosity)
volume = 4 * np.pi * R**3 / 3
density = eta / volume
disk_density = 2 * R * density


def poisson_box(L, height, dens):
    count = rng.poisson(dens * L * L * height)
    return rng.random((count, 3)) * np.array([L, L, height])


def touching(c, r):
    pairs = cKDTree(c).query_pairs(2 * r.max(), output_type='ndarray')
    dist = np.linalg.norm(c[pairs[:, 0]] - c[pairs[:, 1]], axis=1)
    ok = dist <= r[pairs[:, 0]] + r[pairs[:, 1]]
    return pairs[ok], dist[ok]


def clusters(count, pairs):
    graph = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                       shape=(count, count))
    return connected_components(graph.tocsr(), directed=False)[1]


def crossing(lab, c, r, L):
    return np.intersect1d(lab[c[:, 0] < r], lab[c[:, 0] > L - r])


def cut(c, r, z0, depth=0.0):
    # disks seen in a slab of given depth centred at z0 (depth 0: plane section)
    gap = np.maximum(np.abs(c[:, 2] - z0) - depth / 2, 0)
    hit = gap < r
    return c[hit, :2], np.sqrt(r[hit]**2 - gap[hit]**2), hit


def spans(c, r, L):
    lab = clusters(len(c), touching(c, r)[0])
    return crossing(lab, c, r, L).size > 0, np.bincount(lab).max() / len(c)


def mean_contacts(c, pairs, L):
    degree = np.bincount(pairs.ravel(), minlength=len(c))
    inside = np.all((c > 2 * R) & (c < L - 2 * R), axis=1)
    return degree[inside].mean()


def first_spanning(c, r, L):
    # number of objects, added in random order, at which the sample is crossed
    pairs = touching(c, r)[0]
    last = pairs.max(axis=1)
    low, high = 1, len(c)
    assert crossing(clusters(high, pairs), c, r, L).size > 0
    while high - low > 1:
        mid = (low + high) // 2
        lab = clusters(mid, pairs[last < mid])
        if crossing(lab, c[:mid], r[:mid], L).size:
            high = mid
        else:
            low = mid
    return high


print(f"pore radius {R:.2f} nm, porosity {porosity:.2f}, eta {eta:.4f}")
print(f"pore density {density:.4f} nm^-3, disk density {disk_density:.4f} nm^-2")

# ---- disks of a large section: radii, contacts, mean cluster size
L_big = 300.0
centres = poisson_box(L_big, 2 * R, density)
disks, radii, _ = cut(centres, np.full(len(centres), R), R)
pairs = touching(disks, radii)[0]
disk_contacts = mean_contacts(disks, pairs, L_big)
disk_formula = eta * (2 + 3 * np.pi**2 / 16)
assert abs(radii.mean() - np.pi * R / 4) < 0.01
assert abs((radii**2).mean() - 2 * R**2 / 3) < 0.015
assert abs(disk_contacts - disk_formula) < 0.12
sizes = np.bincount(clusters(len(disks), pairs))
mean_cluster = (sizes**2).sum() / sizes.sum()
print(f"mean disk radius: formula {np.pi*R/4:.4f}, sampled {radii.mean():.4f} nm")
print(f"contacts per disk: formula {disk_formula:.3f}, sampled {disk_contacts:.3f}")
print(f"visible share of a cut sphere's contacts {disk_formula/(8*eta):.4f}")
print(f"mean cluster of a disk, sampled {mean_cluster:.2f} disks")


# ---- branching bound for the section
def new_disk_density(s, d, t, q):
    c = (q**2 + d**2 - (s + t)**2) / (2 * q * d)
    return disk_density * q * (2*np.pi - 2*np.arccos(np.clip(c, -1, 1)))


def unit_nodes(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


def branching(nr, nd, generations=300):
    z, wz = unit_nodes(nr)
    u, wu = unit_nodes(nd)
    rad = R * np.sqrt(1 - z**2)
    s = rad[:, None, None, None, None]
    r = rad[None, :, None, None, None]
    t = rad[None, None, None, :, None]
    d = (s + r) * u[None, None, :, None, None]
    q = (r + t) * u
    kernel = new_disk_density(s, d, t, q) * (r + t) * wu * wz[:, None]
    kernel = kernel.transpose(1, 0, 2, 3, 4).reshape(nr, nr * nd, nr * nd)
    h = np.ones((nr, nr, nd))
    total, largest = h.copy(), [1.0]
    for _ in range(generations):
        g = kernel @ h.reshape(nr, nr * nd, 1)
        h = g.reshape(nr, nr, nd).transpose(1, 0, 2)
        total += h
        largest.append(h.max())
    reach = rad[:, None] + rad[None, :]
    first = (disk_density * 2 * np.pi * wz[:, None, None] * wz[None, :, None]
             * reach[:, :, None]**2 * u * wu)
    return largest[-1] / largest[-2], np.array(largest), 1 + (first*total).sum()


s0, r0, d0 = 0.8 * R, 0.9 * R, 1.3 * R
zq, wq = unit_nodes(40)
uq, vq = unit_nodes(200)
tq = R * np.sqrt(1 - zq**2)[:, None]
by_kernel = (new_disk_density(s0, d0, tq, (r0 + tq) * uq)
             * (r0 + tq) * vq * wq[:, None]).sum()
throws = 1000000
half = r0 + R
xy = rng.uniform(-half, half, (throws, 2))
tt = R * np.sqrt(1 - rng.random(throws)**2)
new = ((np.hypot(xy[:, 0], xy[:, 1]) < r0 + tt)
       & (np.hypot(xy[:, 0] - d0, xy[:, 1]) > s0 + tt))
by_throws = disk_density * (2 * half)**2 * new.mean()
assert abs(by_kernel / by_throws - 1) < 0.015
growth_coarse = branching(10, 16)[0]
growth, largest, cluster_bound = branching(16, 24)
assert abs(growth - growth_coarse) < 0.01
assert growth < 0.99 and largest[-1] < 1e-3
assert mean_cluster < cluster_bound
generation = int(np.argmax(largest[1:] < 1)) + 1
print(f"new disks, test type: kernel {by_kernel:.4f}, sampled {by_throws:.4f}")
print(f"branching growth factor {growth:.4f} (coarse grid {growth_coarse:.4f})")
print(f"first generation with largest mean on grid nodes below one: {generation}")
print(f"upper bound on mean cluster {cluster_bound:.1f} disks")
print(f"lower bound on section threshold porosity {1-np.exp(-eta/growth):.4f}")

# ---- simulated thresholds of the spheres and of their plane sections
eta_space, eta_plane = [], []
for _ in range(12):
    L = 40.0
    c = poisson_box(L, L, 0.65 / volume)
    eta_space.append(first_spanning(c, np.full(len(c), R), L) * volume / L**3)
    L = 100.0
    c = poisson_box(L, 2 * R, 1.9 / volume)
    p, r, _ = cut(c, np.full(len(c), R), R)
    eta_plane.append(first_spanning(p, r, L) * volume / (2 * R * L**2))
phi_space = 1 - np.exp(-np.array(eta_space))
phi_plane = 1 - np.exp(-np.array(eta_plane))
assert phi_space.mean() + 3 * phi_space.std() < porosity
assert phi_plane.mean() - 3 * phi_plane.std() > porosity
eta_c = np.mean(eta_space)
print(f"threshold porosity in space {phi_space.mean():.3f}, "
      f"spread {phi_space.std():.3f} (12 cubes, 40 nm)")
print(f"threshold porosity of section {phi_plane.mean():.3f}, "
      f"spread {phi_plane.std():.3f} (12 squares, 100 nm)")
print(f"contacts at finite-sample threshold: space {8*eta_c:.2f}, "
      f"section {np.mean(eta_plane)*disk_formula/eta:.2f}")

# ---- spanning frequency against sample size at porosity 0.40
for L in (10.0, 20.0, 40.0):
    runs = []
    for _ in range(30):
        c = poisson_box(L, L, density)
        runs.append(spans(c, np.full(len(c), R), L))
    freq, share = np.mean(runs, axis=0)
    print(f"space, edge {L:.0f} nm: spanning {freq:.3f}, largest share {share:.3f}")
assert freq == 1
for L in (10.0, 20.0, 40.0, 80.0):
    runs = []
    for _ in range(200):
        c = poisson_box(L, 2 * R, density)
        p, r, _ = cut(c, np.full(len(c), R), R)
        runs.append(spans(p, r, L))
    freq, share = np.mean(runs, axis=0)
    print(f"plane, edge {L:.0f} nm: spanning {freq:.3f}, largest share {share:.3f}")
assert freq == 0

# ---- worked example: 60 nm cubes and the plane at mid-height
L = 60.0
axis = np.arange(2 * R, L - 2 * R, 0.125)
gx, gy = np.meshgrid(axis, axis, indexing='ij')
plane = np.column_stack([gx.ravel(), gy.ravel(), np.full(gx.size, L / 2)])
rows = []
for _ in range(5):
    c = poisson_box(L, L, density)
    r = np.full(len(c), R)
    pairs, dist = touching(c, r)
    lab = clusters(len(c), pairs)
    network = crossing(lab, c, r, L)
    assert network.size > 0
    tree = cKDTree(c)
    probe = rng.uniform(R, L - R, (40000, 3))
    vol_fraction = (tree.query(probe)[0] < R).mean()
    gap, nearest = tree.query(plane)
    pore = gap < R
    in_network = np.isin(lab[nearest[pore]], network).mean()
    solid = ndimage.label(~pore.reshape(gx.shape))[0]
    for first_edge, last_edge in ((solid[0], solid[-1]),
                                  (solid[:, 0], solid[:, -1])):
        common = np.intersect1d(first_edge, last_edge)
        assert common[common > 0].size > 0
    p, pr, hit = cut(c, r, L / 2)
    plab = clusters(len(p), touching(p, pr)[0])
    assert crossing(plab, p, pr, L).size == 0
    joined = np.unique(plab[np.isin(lab[hit], network)]).size
    extent = max(np.ptp(np.concatenate([p[plab == k, 0] - pr[plab == k],
                                        p[plab == k, 0] + pr[plab == k]]))
                 for k in range(plab.max() + 1))
    low, high = 0.0, 2 * R
    for _ in range(18):
        mid = (low + high) / 2
        sub = clusters(len(c), pairs[dist <= mid])
        if crossing(sub, c, r, L).size:
            high = mid
        else:
            low = mid
    neck = np.sqrt(max(R**2 - high**2 / 4, 0))
    rows.append([vol_fraction, pore.mean(), mean_contacts(c, pairs, L),
                 plab.max() + 1, joined, in_network, extent, neck, len(c), len(p)])
(vol_fraction, area_fraction, contacts, n_clusters, n_joined,
 in_network, extent, neck, n_spheres, n_disks) = np.mean(rows, axis=0)
neck_formula = R * np.sqrt(1 - (eta_c / eta)**(2 / 3))
assert abs(vol_fraction - porosity) < 0.01
assert abs(area_fraction - porosity) < 0.03
assert abs(contacts - 8 * eta) < 0.12
assert in_network > 0.8 and n_joined > 0.5 * n_clusters
assert abs(neck - neck_formula) < 0.07 * R
print("means over 5 cubes of edge 60 nm, all spanning in space, none in plane:")
print(f"spheres {n_spheres:.0f}, disks in section {n_disks:.0f}")
print(f"volume fraction {vol_fraction:.4f}, area fraction {area_fraction:.4f}")
print(f"contacts per sphere: formula {8*eta:.3f}, sampled {contacts:.3f}")
print(f"section clusters {n_clusters:.0f}, of these in spatial network {n_joined:.0f}")
print(f"share of section pore area in spatial network {in_network:.3f}")
print(f"widest section cluster {extent:.1f} nm")
print("solid spans the section in both directions in all 5 cubes")
print(f"passable neck radius (formula uses finite-cube threshold): formula {neck_formula:.3f}, sampled {neck:.3f} nm")

# ---- a ball as wide as the neck passes between two overlapping pores
sep = 1.75 * R
ball = np.sqrt(R**2 - sep**2 / 4)
u = rng.normal(size=(4000, 3))
u /= np.linalg.norm(u, axis=1)[:, None]


def ball_fits(size, x):
    pts = size * u + np.array([x, 0, 0])
    to_first = np.linalg.norm(pts, axis=1)
    to_second = np.linalg.norm(pts - np.array([sep, 0, 0]), axis=1)
    return np.all(np.minimum(to_first, to_second) <= R + 1e-12)


assert all(ball_fits(ball, x) for x in np.linspace(0, sep, 41))
assert not ball_fits(1.05 * ball, sep / 2)

# ---- neglected effect 1: depth of the imaged slab
L = 100.0
for depth in (0.0, 1.0, 2.0, 3.0):
    seen, covered = [], []
    for _ in range(20):
        c = poisson_box(L, 2 * R + depth, density)
        p, r, _ = cut(c, np.full(len(c), R), R + depth / 2, depth)
        seen.append(spans(p, r, L)[0])
        pts = rng.uniform(R, L - R, (5000, 2))
        near = cKDTree(pts).sparse_distance_matrix(cKDTree(p), R,
                                                   output_type='coo_matrix')
        covered.append(np.unique(near.row[near.data < r[near.col]]).size / 5000)
    formula = 1 - np.exp(-eta * (1 + 3 * depth / (4 * R)))
    assert abs(np.mean(covered) - formula) < 0.015
    if depth == 0:
        assert np.mean(seen) == 0
    print(f"image depth {depth:.0f} nm: coverage {formula:.3f} "
          f"(sampled {np.mean(covered):.3f}), spanning {np.mean(seen):.2f}")
assert np.mean(seen) == 1

# ---- neglected effects 2 and 3: size spread, and repulsion between centres
L = 40.0
width = 0.25
spread_runs, repel_runs = [], []
for _ in range(10):
    c = poisson_box(L, L, density / np.exp(4.5 * width**2))
    r = R * np.exp(width * rng.normal(size=len(c)))
    p, pr, _ = cut(c, r, L / 2)
    spread_runs.append([spans(c, r, L)[0], spans(p, pr, L)[0]])
    c = poisson_box(L, L, 0.2 / R**3)
    close = cKDTree(c).query_pairs(R, output_type='ndarray')
    keep = np.ones(len(c), bool)
    for i, j in close[np.argsort(close[:, 1])]:
        if keep[i]:
            keep[j] = False
    c = c[keep]
    pts = rng.uniform(R, L - R, (8000, 3))
    cover = cKDTree(c).query_ball_point(pts, R)
    first_cover = np.sort([min(k) if len(k) else len(c) for k in cover])
    needed = int(first_cover[int(porosity * len(pts))])
    assert needed < len(c)
    c = c[:needed + 1]
    r = np.full(len(c), R)
    p, pr, _ = cut(c, r, L / 2)
    repel_runs.append([spans(c, r, L)[0], spans(p, pr, L)[0]])
for name, runs in (("log-normal radii, width 0.25", spread_runs),
                   ("centres at least 1 nm apart", repel_runs)):
    in_space, in_plane = np.mean(runs, axis=0)
    assert in_space > 0.8 and in_plane < 0.2
    print(f"{name}: spanning in space {in_space:.2f}, in plane {in_plane:.2f}")

print("all assertions hold")
```

It prints:

```
pore radius 1.00 nm, porosity 0.40, eta 0.5108
pore density 0.1220 nm^-3, disk density 0.2439 nm^-2
mean disk radius: formula 0.7854, sampled 0.7840 nm
contacts per disk: formula 1.967, sampled 1.955
visible share of a cut sphere's contacts 0.4813
mean cluster of a disk, sampled 7.50 disks
new disks, test type: kernel 1.1369, sampled 1.1378
branching growth factor 0.9200 (coarse grid 0.9199)
first generation with largest mean on grid nodes below one: 9
upper bound on mean cluster 25.6 disks
lower bound on section threshold porosity 0.4261
threshold porosity in space 0.302, spread 0.012 (12 cubes, 40 nm)
threshold porosity of section 0.685, spread 0.020 (12 squares, 100 nm)
contacts at finite-sample threshold: space 2.87, section 4.45
space, edge 10 nm: spanning 0.867, largest share 0.679
space, edge 20 nm: spanning 1.000, largest share 0.822
space, edge 40 nm: spanning 1.000, largest share 0.898
plane, edge 10 nm: spanning 0.005, largest share 0.314
plane, edge 20 nm: spanning 0.000, largest share 0.142
plane, edge 40 nm: spanning 0.000, largest share 0.059
plane, edge 80 nm: spanning 0.000, largest share 0.021
means over 5 cubes of edge 60 nm, all spanning in space, none in plane:
spheres 26415, disks in section 894
volume fraction 0.4002, area fraction 0.3956
contacts per sphere: formula 4.087, sampled 4.086
section clusters 314, of these in spatial network 270
share of section pore area in spatial network 0.935
widest section cluster 11.3 nm
solid spans the section in both directions in all 5 cubes
passable neck radius (formula uses finite-cube threshold): formula 0.457, sampled 0.477 nm
image depth 0 nm: coverage 0.400 (sampled 0.396), spanning 0.00
image depth 1 nm: coverage 0.591 (sampled 0.589), spanning 0.00
image depth 2 nm: coverage 0.721 (sampled 0.720), spanning 1.00
image depth 3 nm: coverage 0.810 (sampled 0.812), spanning 1.00
log-normal radii, width 0.25: spanning in space 1.00, in plane 0.00
centres at least 1 nm apart: spanning in space 1.00, in plane 0.00
all assertions hold
```
